# Probability That a Spin Fails to Follow a Uniform Domain Wall: a numerical check

```python
"""
Result under test: a spin crosses a wall in which the exchange direction n
turns uniformly by 180 degrees. The chance of leaving in the local minority
state is
    P = sin^2( (pi/2) sqrt(1+xi^2) ) / (1+xi^2),  xi = Delta*w/(pi*hbar*v)
Delta: exchange splitting (eV), w: wall width (nm), v: electron speed,
H = -(Delta/2) n.sigma, n = (sin theta, 0, cos theta), theta from 0 to pi.
Majority = spin along n (low energy); minority = spin against n.
Energies are in eV and lengths in nm throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

HBAR_EVS = const.hbar / const.e
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2


def p_fail(xi):
    root = np.sqrt(1 + xi**2)
    return np.sin(np.pi * root / 2)**2 / root**2


def hbar_v(energy):
    """hbar times speed, eV nm, for a free electron of given kinetic energy."""
    return 2 * np.sqrt(KIN * energy)


def lab_amplitudes(xi, theta_of, start, stop, axial=0.0):
    """Integrate the spin equation in the fixed frame; return the amplitudes
    on the local majority and minority states at the end. The independent
    variable is time in units of 1/(central turning rate)."""
    def rhs(u, psi):
        th = theta_of(u)
        c, s = np.cos(th), np.sin(th)
        up = xi * (c * psi[0] + s * psi[1]) - 1j * axial * psi[1]
        dn = xi * (s * psi[0] - c * psi[1]) + 1j * axial * psi[0]
        return 0.5j * np.array([up, dn])
    th0 = theta_of(start)
    psi0 = np.array([np.cos(th0 / 2), np.sin(th0 / 2)], dtype=complex)
    sol = solve_ivp(rhs, (start, stop), psi0, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    a, b = sol.y[:, -1]
    th = theta_of(stop)
    c, s = np.cos(th / 2), np.sin(th / 2)
    return c * a + s * b, -s * a + c * b


def uniform(u):
    return u


def smooth(u):
    return 2 * np.arctan(np.exp(u))      # slope sech(u), equal to 1 at centre


def smooth_fail(xi):
    return abs(lab_amplitudes(xi, smooth, -18.0, 18.0)[1])**2


def scattering(energy, delta, width):
    """Two-channel Schroedinger scattering with the kinetic energy kept.
    Returns minority transmission, majority transmission, reflection."""
    k_maj = np.sqrt((energy + delta / 2) / KIN)
    k_min = np.sqrt((energy - delta / 2) / KIN)

    def rhs(x, y):
        th = np.pi * x / width
        c, s = np.cos(th), np.sin(th)
        pot = -delta / 2 * np.array([[c, s], [s, -c]])
        psi = y[:4].reshape(2, 2)
        curv = (pot @ psi - energy * psi) / KIN
        return np.concatenate([y[4:], curv.ravel()])
    # right of the wall spin up is minority, spin down is majority
    y0 = np.concatenate([np.eye(2).ravel(),
                         np.diag([1j * k_min, 1j * k_maj]).ravel()])
    sol = solve_ivp(rhs, (width, 0.0), y0.astype(complex), method="DOP853",
                    rtol=1e-10, atol=1e-11)
    psi = sol.y[:4, -1].reshape(2, 2)
    slope = sol.y[4:, -1].reshape(2, 2)
    ratio = slope / (1j * np.array([[k_maj], [k_min]]))
    incoming, outgoing = (psi + ratio) / 2, (psi - ratio) / 2
    t = np.linalg.solve(incoming, np.array([1.0, 0.0]))
    r = outgoing @ t
    return (abs(t[0])**2 * k_min / k_maj, abs(t[1])**2,
            abs(r[0])**2 + abs(r[1])**2 * k_min / k_maj)


def cross_matrix(a):
    return np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]], [-a[1], a[0], 0]])


def two_stream(kappa, width, back):
    """Minority fraction of transmitted electrons with spin-independent
    backscattering length `back`; kappa = Delta/(hbar v). Local frame."""
    q = np.pi / width
    one = np.eye(3) / back
    m = np.block([[cross_matrix([0, -q, -kappa]) - one, one],
                  [-one, cross_matrix([0, -q, kappa]) + one]])
    x = expm(m * width)
    s_in = np.array([0.0, 0.0, 1.0])
    s_back = -np.linalg.solve(x[3:, 3:], x[3:, :3] @ s_in)
    s_out = x[:3, :3] @ s_in + x[:3, 3:] @ s_back
    transmission = 1 / (1 + width / back)
    return (1 - s_out[2] / transmission) / 2, transmission


def random_walks(kappa, width, back, number):
    """Same disorder problem by following individual electrons."""
    rng = np.random.default_rng(7)
    q = np.pi / width
    rate = np.hypot(q, kappa)
    x, d = np.zeros(number), np.ones(number)
    s = np.tile([0.0, 0.0, 1.0], (number, 1))
    found = []
    while len(x):
        free = rng.exponential(back, len(x))
        room = np.where(d > 0, width - x, x)
        leaves = free >= room
        path = np.minimum(free, room)
        axis = np.stack([0 * d, -d * q, -kappa + 0 * d], axis=1) / rate
        ang = (rate * path)[:, None]
        along = np.sum(axis * s, axis=1)[:, None]
        s = (s * np.cos(ang) + np.cross(axis, s) * np.sin(ang)
             + axis * along * (1 - np.cos(ang)))
        x = x + d * path
        found.append((1 - s[leaves & (d > 0), 2]) / 2)
        stay = ~leaves
        x, d, s = x[stay], -d[stay], s[stay]
    found = np.concatenate(found)
    return found.mean(), found.std() / np.sqrt(len(found)), len(found) / number


# ---- exact spin solution against direct integration in the fixed frame ----
worst = 0.0
for xi in (0.0, 0.3, 1.0, 2.7, 6.0):
    for angle in (0.8, 2.0, np.pi):
        maj, mino = lab_amplitudes(xi, uniform, 0.0, angle)
        root = np.sqrt(1 + xi**2)
        half = root * angle / 2
        worst = max(worst, abs(mino + np.sin(half) / root),
                    abs(maj - np.cos(half) - 1j * xi / root * np.sin(half)))
    worst = max(worst, abs(abs(mino)**2 - p_fail(xi)))
assert worst < 1e-7

# thin-wall expansion, fourth-order coefficient from the integrated equation
small = 0.1
p_small = abs(lab_amplitudes(small, uniform, 0.0, np.pi)[1])**2
coef4 = (p_small - 1 + small**2) / small**4
assert abs(coef4 - (1 - np.pi**2 / 16)) < 0.01

# thick-wall mean 1/(2 xi^2), averaged over many oscillations
xs = np.linspace(40, 60, 200001)
thick_mean = np.mean(2 * xs**2 * p_fail(xs))
assert abs(thick_mean - 1) < 0.01

# perfect following at xi = sqrt(4 n^2 - 1)
for n in (1, 2, 3):
    end = lab_amplitudes(np.sqrt(4 * n**2 - 1), uniform, 0.0, np.pi)
    assert abs(end[1])**2 < 1e-12

# ---- worked example ----
delta, width, energy = 0.5, 15.0, 5.0
hv = hbar_v(energy)
speed = hv * 1e-9 / HBAR_EVS
turn = np.pi * hv / width                 # hbar * omega, eV
xi0 = delta / turn
p0 = p_fail(xi0)
transit = width * 1e-9 / speed * 1e15
zeros = [np.pi * hv / delta * np.sqrt(4 * n**2 - 1) for n in (1, 2, 3)]

# full scattering, and its approach to the constant-speed result
full = scattering(energy, delta, width)
fast = scattering(4 * energy, delta, 2 * width)      # same xi, smaller Delta/E
err_full, err_fast = abs(full[0] - p0), abs(fast[0] - p0)
assert abs(sum(full) - 1) < 1e-6 and abs(sum(fast) - 1) < 1e-6
assert err_full < 0.02 * p0
assert err_fast < err_full / 4
full_zero = scattering(energy, delta, zeros[0])[0]
assert full_zero < 1e-3

# smooth wall: exponential decay with rate pi per unit xi
p_smooth = smooth_fail(xi0)
decay = smooth_fail(3.0) / smooth_fail(2.0)
assert abs(decay / np.exp(-np.pi) - 1) < 0.03

# fixed field along the rotation axis
axial = 0.05
p_axial = []
for b in (axial, -axial):
    eff = np.hypot(delta, turn + b)
    value = ((turn + b) / eff * np.sin(np.pi * eff / (2 * turn)))**2
    direct = lab_amplitudes(xi0, uniform, 0.0, np.pi, axial=b / turn)[1]
    assert abs(value - abs(direct)**2) < 1e-7
    p_axial.append(value)

# oblique incidence: flux-weighted average over a spherical Fermi surface
mu = (np.arange(200000) + 0.5) / 200000
p_angle = np.mean(2 * mu * p_fail(xi0 / mu))

# thermal spread at 300 K
kt = const.k * 300 / const.e
u = np.linspace(-30, 30, 6001)
weight = 1 / (4 * np.cosh(u / 2)**2)
p_thermal = (np.sum(weight * p_fail(xi0 * np.sqrt(energy / (energy + kt * u))))
             / np.sum(weight))

# backscattering inside the wall
back = 5.0
kappa = delta / hv
p_dirty, trans_dirty = two_stream(kappa, width, back)
assert abs(two_stream(kappa, width, 1e8)[0] - p0) < 1e-5
assert abs(two_stream(0.0, width, back)[0] - 1) < 1e-8
walk, walk_err, walk_trans = random_walks(kappa, width, back, 60000)
assert abs(walk - p_dirty) < 5 * walk_err
assert abs(walk_trans - trans_dirty) < 0.01

# moving wall: only the relative speed enters
wall_speed = 100.0
p_moving = p_fail(xi0 / (1 - wall_speed / speed))

print("INPUTS (illustrative, free-electron speed)")
print(f"exchange splitting        {delta:.2f} eV")
print(f"wall width                {width:.1f} nm")
print(f"mean kinetic energy       {energy:.1f} eV")
print("UNIFORM BALLISTIC WALL")
print(f"electron speed            {speed:.3e} m/s")
print(f"hbar * speed              {hv:.4f} eV nm")
print(f"transit time              {transit:.2f} fs")
print(f"hbar * turning rate       {turn:.4f} eV")
print(f"xi                        {xi0:.4f}")
print(f"sqrt(1+xi^2)              {np.sqrt(1 + xi0**2):.4f}")
print(f"envelope 1/(1+xi^2)       {1 / (1 + xi0**2):.4f}")
print(f"P fail to follow          {p0:.4f}")
print(f"z spin given to wall      {1 - p0:.4f} hbar")
for n, z in enumerate(zeros, 1):
    print(f"perfect following, n={n}    {z:.2f} nm")
for wid in (2.0, 5.0, 10.0, 20.0, 30.0):
    print(f"P at width {wid:4.0f} nm        {p_fail(delta * wid / (np.pi * hv)):.4f}")
print("TESTS")
print(f"largest amplitude error   {worst:.1e}")
print(f"xi^4 coefficient, found   {coef4:.4f}")
print(f"xi^4 coefficient, formula {1 - np.pi**2 / 16:.4f}")
print(f"mean of 2 xi^2 P, thick   {thick_mean:.4f}")
print("NEGLECTED EFFECTS")
print(f"P, full scattering        {full[0]:.6f}")
print(f"P, formula, same digits   {p0:.6f}")
print(f"reflection probability    {full[2]:.1e}")
print(f"error at 5 eV, 15 nm      {err_full:.1e}")
print(f"error at 20 eV, 30 nm     {err_fast:.1e}")
print(f"full P at first zero      {full_zero:.1e}")
print(f"P, smooth wall            {p_smooth:.2e}")
print(f"uniform / smooth ratio    {p0 / p_smooth:.0f}")
print(f"smooth P(xi=3)/P(xi=2)    {decay:.4f}")
print(f"exp(-pi)                  {np.exp(-np.pi):.4f}")
print(f"P, averaged over angle    {p_angle:.4f}")
print(f"thermal energy, 300 K     {kt:.4f} eV")
print(f"P, thermal average        {p_thermal:.4f}")
print(f"axial field               {axial:.2f} eV")
print(f"P, axial field + / -      {p_axial[0]:.4f} / {p_axial[1]:.4f}")
print(f"backscattering length     {back:.1f} nm")
print(f"unscattered fraction      {np.exp(-width / back):.4f}")
print(f"transmission, disorder    {trans_dirty:.4f}")
print(f"P, disorder, two-stream   {p_dirty:.4f}")
print(f"P, disorder, walks        {walk:.4f} +- {walk_err:.4f}")
print(f"wall speed                {wall_speed:.0f} m/s")
print(f"change of P, moving wall  {p_moving - p0:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (illustrative, free-electron speed)
exchange splitting        0.50 eV
wall width                15.0 nm
mean kinetic energy       5.0 eV
UNIFORM BALLISTIC WALL
electron speed            1.326e+06 m/s
hbar * speed              0.8729 eV nm
transit time              11.31 fs
hbar * turning rate       0.1828 eV
xi                        2.7349
sqrt(1+xi^2)              2.9120
envelope 1/(1+xi^2)       0.1179
P fail to follow          0.1157
z spin given to wall      0.8843 hbar
perfect following, n=1    9.50 nm
perfect following, n=2    21.24 nm
perfect following, n=3    32.45 nm
P at width    2 nm        0.8736
P at width    5 nm        0.3946
P at width   10 nm        0.0036
P at width   20 nm        0.0079
P at width   30 nm        0.0131
TESTS
largest amplitude error   2.0e-11
xi^4 coefficient, found   0.3824
xi^4 coefficient, formula 0.3831
mean of 2 xi^2 P, thick   0.9998
NEGLECTED EFFECTS
P, full scattering        0.115736
P, formula, same digits   0.115691
reflection probability    3.5e-08
error at 5 eV, 15 nm      4.6e-05
error at 20 eV, 30 nm     2.9e-06
full P at first zero      2.4e-07
P, smooth wall            7.42e-04
uniform / smooth ratio    156
smooth P(xi=3)/P(xi=2)    0.0434
exp(-pi)                  0.0432
P, averaged over angle    0.0393
thermal energy, 300 K     0.0259 eV
P, thermal average        0.1156
axial field               0.05 eV
P, axial field + / -      0.1781 / 0.0613
backscattering length     5.0 nm
unscattered fraction      0.0498
transmission, disorder    0.2500
P, disorder, two-stream   0.2486
P, disorder, walks        0.2514 +- 0.0018
wall speed                100 m/s
change of P, moving wall  -5.6e-06
ALL CHECKS PASSED
```
